# Orbital correction to the heavy-hole g factor in hard-wall wells: test program

```python
"""
Result under test: perpendicular heavy-hole g factor of a hard-wall [001] well,
    g = 6 kappa + 27 q/2 - 2 gamma_h,     m0/m_inplane = g1 + g2 - gamma_h,
    gamma_h = (6 g3^2 hbar^2/m0) sum_n |<l_n|kz|h_1>|^2 / (E_ln - E_h1).
g1, g2, g3, kappa, q : Luttinger parameters;  h_n, l_n : heavy/light subbands.
Hole energies count upward; k = -i grad + e A/hbar, so [kx, ky] = -i e B/hbar.
E0 = pi^2 hbar^2/(2 m0 L^2) is the energy unit and pi/L the wave-number unit of
the matrix calculations; b = (e B/hbar)(L/pi)^2, so that mu_B B = b E0.
strain = light-hole edge minus heavy-hole edge; delta = strain/E0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded

# ---------- rough typical values for a strained Ge well ----------
G1, G2, G3, KAPPA, Q = 13.4, 4.2, 5.7, 3.4, 0.07
WIDTH = 16.0            # nm
STRAIN_INPLANE = 0.006  # magnitude of compressive in-plane strain
DEF_POT = 2.2           # eV, magnitude of the shear deformation potential
C_RATIO = 0.37          # elastic constants c12/c11
BARRIER = 0.13          # eV, barrier edge above the heavy-hole edge of the well
SPLIT_OFF = 0.29        # eV, spin-orbit splitting
DENSITY = 1.0e11        # holes per cm^2
EPS_R = 16.0            # relative permittivity

C0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
KB = const.k / const.e                                 # eV/K
GH, GL = G1 - 2 * G2, G1 + 2 * G2
strain = 2 * DEF_POT * STRAIN_INPLANE * (1 + 2 * C_RATIO)  # eV


def unit_energy(width):
    return C0 * (np.pi / width)**2


def gamma_closed(delta):
    c = (GH - delta) / GL
    nu = np.sqrt(complex(c))
    cot_part = nu / np.tan(np.pi * nu / 2)
    val = 1 / (1 - c) - 4 * cot_part / (np.pi * (1 - c)**2)
    return float((12 * G3**2 / GL * val).real)


def gamma_terms(delta, nmax):
    n = np.arange(2, nmax + 1, 2, dtype=float)
    return 192 * G3**2 / np.pi**2 * n**2 / (
        (n**2 - 1)**2 * (GL * n**2 - GH + delta))


def gamma_grid(width, pad, pot_h, pot_l, npts=4000):
    """gamma_h from the light-hole resolvent on a real-space grid (nm, eV)."""
    z = np.linspace(-pad, width + pad, npts + 1)[1:-1]
    h = z[1] - z[0]
    off = np.full(len(z) - 1, -C0 * GH / h**2)
    e, v = eigh_tridiagonal(2 * C0 * GH / h**2 + pot_h(z), off,
                            select="i", select_range=(0, 0))
    psi = np.concatenate(([0.0], v[:, 0] / np.sqrt(h), [0.0]))
    dpsi = (psi[2:] - psi[:-2]) / (2 * h)
    band = np.zeros((3, len(z)))
    band[0, 1:] = band[2, :-1] = -C0 * GL / h**2
    band[1] = 2 * C0 * GL / h**2 + pot_l(z) - e[0]
    u = solve_banded((1, 1), band, dpsi)
    return 12 * G3**2 * C0 * h * np.dot(dpsi, u), e[0]


def gamma_with_split_off(delta, delta_so, nmax=4000):
    """Light-hole and split-off states kept together, orbitals Z-up, (X+iY)-down."""
    total = 0.0
    ls = np.array([[0, 1 / np.sqrt(2)], [1 / np.sqrt(2), -0.5]])
    for n in range(2, nmax + 1, 2):
        m = np.diag([(G1 + 4 * G2) * n**2 + 1.5 * delta, GH * n**2])
        m = m + 2 * delta_so / 3 * (0.5 * np.eye(2) - ls) - GH * np.eye(2)
        det = m[0, 0] * m[1, 1] - m[0, 1]**2
        total += n**2 / (n**2 - 1)**2 * m[1, 1] / det
    return 18 * G3**2 * 16 / np.pi**2 * total


# ---------- operators ----------
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]


def inplane_momenta(b, size, reverse=False):
    a = np.diag(np.sqrt(np.arange(1.0, size)), 1).astype(complex)
    k_minus = np.sqrt(2 * b) * (a.T if reverse else a)
    k_plus = k_minus.conj().T
    return (k_plus + k_minus) / 2, (k_plus - k_minus) / 2j


def luttinger(J, kk, g1, g2, g3):
    """kk[i][j] is the ordered product k_i k_j; energies in hbar^2/2m0."""
    H = np.kron(np.eye(len(J[0])),
                (g1 + 2.5 * g2) * (kk[0][0] + kk[1][1] + kk[2][2]))
    for i in range(3):
        H = H - 2 * g2 * np.kron(J[i] @ J[i], kk[i][i])
        for j in range(i + 1, 3):
            H = H - 4 * g3 * np.kron((J[i] @ J[j] + J[j] @ J[i]) / 2,
                                     (kk[i][j] + kk[j][i]) / 2)
    return H


NF, NZ = 8, 20   # Landau states and sine functions kept


def landau_levels(field, delta, g3=G3, reverse=False):
    """Energies/b of levels (n, +3/2) and (n, -3/2), n = 0..2, in subband h_1."""
    b = const.e * field / const.hbar * (WIDTH * 1e-9 / np.pi)**2
    kx, ky = inplane_momenta(b, NF + 2, reverse)
    n = np.arange(1, NZ + 1)
    kz = np.zeros((NZ, NZ), complex)
    for r in n:
        for s in n:
            if (r - s) % 2:
                kz[r - 1, s - 1] = -4j * r * s / (np.pi * (r * r - s * s))
    p = [kx, ky]
    kk = [[None] * 3 for _ in range(3)]
    for i in range(2):
        for j in range(2):
            kk[i][j] = np.kron((p[i] @ p[j])[:NF, :NF], np.eye(NZ))
        kk[i][2] = kk[2][i] = np.kron(p[i][:NF, :NF], kz)
    kk[2][2] = np.kron(np.eye(NF), np.diag(n.astype(float)**2))
    J = spin_matrices(1.5)
    local = 2 * b * (KAPPA * J[2] + Q * J[2] @ J[2] @ J[2])
    local = local + delta * (2.25 * np.eye(4) - J[2] @ J[2]) / 2
    H = luttinger(J, kk, G1, G2, g3) + np.kron(local, np.eye(NF * NZ))
    assert np.allclose(H, H.conj().T)
    e, v = eigh(H)
    out = np.zeros((3, 2))
    for lev in range(3):
        for col, m in enumerate((0, 3)):
            weight = abs(v[m * NF * NZ + lev * NZ])**2
            best = int(np.argmax(weight))
            assert weight[best] > 0.6
            out[lev, col] = e[best] / b
    return out


def g_of(levels, n=0):
    return levels[n, 0] - levels[n, 1]


# ---------- test: sign of kappa relative to the commutator ----------
# Coupling to an s band with (momentum energy)/(gap) = 6 gives 6 k_i k_j and
# should equal the Luttinger form with g1 = 2, g2 = g3 = kappa = 1.
b_test, nf = 0.3, 5
kx, ky = inplane_momenta(b_test, nf + 2)
k3 = [kx, ky, 0.7 * np.eye(nf + 2)]
kk = [[(k3[i] @ k3[j])[:nf, :nf] for j in range(3)] for i in range(3)]
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
s_half = spin_matrices(0.5)
J6 = [np.kron(-1j * levi[i], np.eye(2)) + np.kron(np.eye(3), s_half[i])
      for i in range(3)]
proj = (sum(x @ x for x in J6) - 0.75 * np.eye(6)) / 3
P = np.kron(proj, np.eye(nf))
H_sp = np.zeros((6 * nf, 6 * nf), complex)
for i in range(3):
    for j in range(3):
        unit = np.zeros((3, 3))
        unit[i, j] = 1
        H_sp += 6 * np.kron(np.kron(unit, np.eye(2)), kk[i][j])
H_lut = luttinger(J6, kk, 2, 1, 1)
zeeman = 2 * b_test * np.kron(J6[2], np.eye(nf))
assert np.allclose(P @ H_sp @ P, P @ (H_lut + zeeman) @ P, atol=1e-10)
assert not np.allclose(P @ H_sp @ P, P @ (H_lut - zeeman) @ P, atol=1e-3)

# ---------- test: matrix elements by quadrature (unit width) ----------
for n in range(1, 8):
    val = quad(lambda z: 2 * np.sin(n * np.pi * z) * np.pi * np.cos(np.pi * z),
               0, 1)[0]
    want = 4 * n / (n * n - 1) if n % 2 == 0 else 0.0
    assert abs(val - want) < 1e-9

# ---------- test: closed form, direct sum, grid resolvent ----------
E0 = unit_energy(WIDTH)
delta = strain / E0
gam0, gam = gamma_closed(0.0), gamma_closed(delta)
for d in (0.0, 2.0, delta):
    assert abs(gamma_terms(d, 20000).sum() - gamma_closed(d)) < 1e-8
nu0 = np.sqrt(GH / GL)
gam0_short = 3 * G3**2 / G2 * (
    1 - np.sqrt(GH * GL) / (np.pi * G2) / np.tan(np.pi * nu0 / 2))
assert abs(gam0_short - gamma_terms(0.0, 20000).sum()) < 1e-8
flat = lambda z: 0 * z
grid0 = gamma_grid(WIDTH, 0.0, flat, flat)[0]
grid1 = gamma_grid(WIDTH, 0.0, flat, lambda z: 0 * z + strain)[0]
assert abs(grid0 - gam0) < 2e-3 and abs(grid1 - gam) < 2e-3

# ---------- test: full diagonalization at small field ----------
SMALL = 0.001   # tesla
g_bare = 6 * KAPPA + 13.5 * Q
g0, g1s = g_bare - 2 * gam0, g_bare - 2 * gam
lev0 = landau_levels(SMALL, 0.0)
lev1 = landau_levels(SMALL, delta)
# tolerance covers the finite sine basis and terms of higher order in B
assert abs(g_of(lev0) - g0) < 0.01
assert abs(g_of(lev1) - g1s) < 0.01
inv_mass0 = (lev0[1, 0] - lev0[0, 0]) / 2
inv_mass1 = (lev1[1, 0] - lev1[0, 0]) / 2
assert abs(inv_mass0 - (G1 + G2 - gam0)) < 0.02
assert abs(inv_mass1 - (G1 + G2 - gam)) < 0.02
# controls: no coupling, and reversed commutator with kappa and q held fixed
g_nocoupling = g_of(landau_levels(SMALL, delta, g3=0.0))
g_reversed = g_of(landau_levels(SMALL, delta, reverse=True))
assert abs(g_nocoupling - g_bare) < 0.01
assert abs(g_reversed - (g_bare + 2 * gam)) < 0.01

# ---------- sizes of neglected effects ----------
# The split-off and gate shifts are for hard walls at the band edge. The split-off
# band lowers g much more at finite density; the Landau levels here leave it out.
# The gate tilt is uniform: screening by the charge of the holes is left out.
inside = lambda z: (z > 0) & (z < WIDTH)
gam_bar, e_bar = gamma_grid(WIDTH, 12.0,
                            lambda z: np.where(inside(z), 0.0, BARRIER),
                            lambda z: np.where(inside(z), strain, BARRIER))
decay = np.sqrt(C0 * GH / (BARRIER - e_bar))
assert abs(gamma_with_split_off(delta, 1e8) - gam) < 1e-3
gam_so = gamma_with_split_off(delta, SPLIT_OFF / E0)
gate = const.e * DENSITY * 1e4 / (EPS_R * const.epsilon_0)   # V/m
tilt = lambda z: gate * 1e-9 * (z - WIDTH / 2)
gam_gate = gamma_grid(WIDTH, 0.0, tilt, lambda z: tilt(z) + strain)[0]
lev_1T = landau_levels(1.0, delta)
fermi_index = np.pi * DENSITY * 1e4 * const.hbar / const.e   # k_F^2 l^2/2 at 1 T

# ---------- output ----------
print(f"Luttinger g1, g2, g3 (rough Ge): {G1}, {G2}, {G3}")
print(f"kappa, q (rough Ge): {KAPPA}, {Q}")
print(f"G_h = g1-2g2, G_l = g1+2g2: {GH:.2f}, {GL:.2f}")
print(f"well width: {WIDTH:.1f} nm")
print(f"in-plane compression: {100 * STRAIN_INPLANE:.2f} %")
print(f"deformation potential, c12/c11: {DEF_POT} eV, {C_RATIO}")
print(f"strain splitting: {1e3 * strain:.2f} meV")
print(f"unit energy E0: {1e3 * E0:.4f} meV;  delta = {delta:.3f}")
print(f"E_h1, E_h2: {1e3 * GH * E0:.2f}, {4e3 * GH * E0:.2f} meV")
print(f"E_l1, E_l2 without strain: {1e3*GL*E0:.2f}, {4e3*GL*E0:.2f} meV")
print(f"E_l2 with strain: {1e3 * (4 * GL * E0 + strain):.2f} meV")
print(f"|<l2|kz|h1>|: {8 / (3 * WIDTH):.4f} 1/nm")
print(f"c = nu^2 without, with strain: {GH/GL:.4f}, {(GH-delta)/GL:.4f}")
print(f"g without orbital correction: {g_bare:.3f}")
print(f"gamma_h without, with strain: {gam0:.4f}, {gam:.4f}")
print(f"n=2 share of gamma_h without strain: "
      f"{100 * gamma_terms(0.0, 2)[0] / gam0:.1f} %")
print(f"n=2 share of gamma_h with strain: "
      f"{100 * gamma_terms(delta, 2)[0] / gam:.1f} %")
print(f"grid gamma_h without, with strain: {grid0:.4f}, {grid1:.4f}")
print(f"g formula without, with strain: {g0:.3f}, {g1s:.3f}")
print(f"g diagonalized without, with strain: "
      f"{g_of(lev0):.3f}, {g_of(lev1):.3f}  (B = {SMALL} T)")
print(f"m0/m formula without, with strain: "
      f"{G1 + G2 - gam0:.3f}, {G1 + G2 - gam:.3f}")
print(f"m0/m diagonalized without, with strain: "
      f"{inv_mass0:.3f}, {inv_mass1:.3f}")
print(f"in-plane mass without, with strain: "
      f"{1 / (G1 + G2 - gam0):.4f}, {1 / (G1 + G2 - gam):.4f} m0")
print(f"control g3 = 0, strained: g = {g_nocoupling:.3f}")
print(f"control reversed commutator, strained: g = {g_reversed:.3f}")
for w in (8.0, 12.0, 16.0, 24.0):
    gw = gamma_closed(strain / unit_energy(w))
    print(f"strained, width {w:.0f} nm: gamma_h = {gw:.3f}, "
          f"g = {g_bare - 2 * gw:.3f}")
print("Neglected effects, each alone, strained 16 nm well (split-off, gate: band edge, hard walls; Landau: four-band):")
print(f"barrier {1e3 * BARRIER:.0f} meV: E_h1 = {1e3 * e_bar:.2f} meV, "
      f"decay length {decay:.2f} nm")
print(f"  gamma_h = {gam_bar:.3f}, change of g = {-2 * (gam_bar - gam):+.3f}")
print(f"split-off band at {1e3 * SPLIT_OFF:.0f} meV: gamma_h = {gam_so:.3f}, "
      f"change of g = {-2 * (gam_so - gam):+.3f}")
print(f"gate field for {DENSITY:.1e} cm^-2: {gate * 1e-8:.4f} MV/cm")
print(f"  gamma_h = {gam_gate:.3f}, change of g = {-2*(gam_gate-gam):+.3f}")
for n in range(3):
    print(f"Landau index {n} at 1 T: g = {g_of(lev_1T, n):.3f}")
print(f"k_F^2 l^2/2 at 1 T (compare index + 1/2): {fermi_index:.2f}")
print(f"spin splitting at 1 T from g formula: {1e3 * g1s * MU_B:.3f} meV "
      f"= {g1s * MU_B / KB:.2f} K")
print(f"(E_h2 - E_h1)/k_B: {3 * GH * E0 / KB:.0f} K")
print("every check passed")
```

Running it gives:

```
Luttinger g1, g2, g3 (rough Ge): 13.4, 4.2, 5.7
kappa, q (rough Ge): 3.4, 0.07
G_h = g1-2g2, G_l = g1+2g2: 5.00, 21.80
well width: 16.0 nm
in-plane compression: 0.60 %
deformation potential, c12/c11: 2.2 eV, 0.37
strain splitting: 45.94 meV
unit energy E0: 1.4689 meV;  delta = 31.273
E_h1, E_h2: 7.34, 29.38 meV
E_l1, E_l2 without strain: 32.02, 128.09 meV
E_l2 with strain: 174.02 meV
|<l2|kz|h1>|: 0.1667 1/nm
c = nu^2 without, with strain: 0.2294, -1.2052
g without orbital correction: 21.345
gamma_h without, with strain: 3.5859, 2.6320
n=2 share of gamma_h without strain: 95.3 %
n=2 share of gamma_h with strain: 94.1 %
grid gamma_h without, with strain: 3.5859, 2.6320
g formula without, with strain: 14.173, 16.081
g diagonalized without, with strain: 14.173, 16.082  (B = 0.001 T)
m0/m formula without, with strain: 14.014, 14.968
m0/m diagonalized without, with strain: 14.013, 14.968
in-plane mass without, with strain: 0.0714, 0.0668 m0
control g3 = 0, strained: g = 21.345
control reversed commutator, strained: g = 26.608
strained, width 8 nm: gamma_h = 3.286, g = 14.773
strained, width 12 nm: gamma_h = 2.976, g = 15.392
strained, width 16 nm: gamma_h = 2.632, g = 16.081
strained, width 24 nm: gamma_h = 1.985, g = 17.375
Neglected effects, each alone, strained 16 nm well (split-off, gate: band edge, hard walls; Landau: four-band):
barrier 130 meV: E_h1 = 5.54 meV, decay length 1.24 nm
  gamma_h = 3.434, change of g = -1.604
split-off band at 290 meV: gamma_h = 2.648, change of g = -0.032
gate field for 1.0e+11 cm^-2: 0.0113 MV/cm
  gamma_h = 2.706, change of g = -0.148
Landau index 0 at 1 T: g = 15.559
Landau index 1 at 1 T: g = 14.485
Landau index 2 at 1 T: g = 13.371
k_F^2 l^2/2 at 1 T (compare index + 1/2): 2.07
spin splitting at 1 T from g formula: 0.931 meV = 10.80 K
(E_h2 - E_h1)/k_B: 256 K
every check passed
```
